The volatility ceiling on an etch rate

An etch reaction turns silicon into product molecules, and these must leave the wafer. How fast can thermal desorption carry them away, and how warm must the wafer be? Seven problems build the answer. Cover each solution until you have made the prediction asked for.

Conventions: T is the absolute temperature of the wafer, k is Boltzmann's constant, M is the mass of one product molecule, and energies are per molecule. Etch rate R means the depth of silicon removed per unit time.

Problem 1. How many molecules strike a surface?

An ideal gas at pressure p and temperature T is in thermal equilibrium. Find Γ, the number of molecules striking a wall per unit area and time.

Predict first: at equal p and T, does a heavier molecule strike more often or less often?

Solution. Let v be the velocity component towards the wall. Its Maxwell distribution is

f(v) = √(M/(2πkT)) exp(−Mv²/(2kT)).

Molecules with component v > 0 that arrive during a short time dt come from a slab of thickness v dt. With n molecules per volume,

Γ = n ∫₀^∞ v f(v) dv.

Substitute w = Mv²/(2kT), so that v dv = (kT/M) dw. The remaining integral of exp(−w) from 0 to ∞ equals 1, which leaves

Γ = n √(kT/(2πM)).

The ideal gas law gives n = p/(kT), hence

Γ = p/√(2πMkT).

The heavier molecule strikes less often, because Γ varies as M^(−1/2). Take the given atomic masses 28.085 amu for Si, 18.998 amu for F and 35.45 amu for Cl. Then M is 104.08 amu for SiF₄ and 169.88 amu for SiCl₄. At equal p and T the SiF₄ flux is 1.28 times the SiCl₄ flux.

Problem 2. From arrival to departure

A condensed layer of product covers the wafer. Its equilibrium vapour pressure is p_vap(T). A fraction α of arriving product molecules sticks, with the same α for all speeds and angles. Find the greatest net flux that can leave the layer.

Predict first: we know how to count arrivals. In which situation does the number of arrivals reveal the number of departures?

Solution. The situation is equilibrium. Let the layer face its own vapour at pressure p_vap and temperature T. The layer neither grows nor shrinks, so departures balance the arrivals that stick:

J_out = α p_vap/√(2πMkT).

Now take the premise that departure depends on the layer and its temperature, and not on the gas in front of it. Then J_out keeps this value when the vapour is pumped away. If product gas at temperature T and partial pressure p_g remains above the wafer, some molecules return, and the net flux is

J = α (p_vap − p_g)/√(2πMkT).

This is the Hertz–Knudsen equation. Since p_g cannot be negative, the net flux is greatest at p_g = 0:

J_max = α p_vap/√(2πMkT).

Problem 3. From molecules to etched depth

Silicon contains N atoms per volume, and each product molecule carries away ν silicon atoms. All silicon leaves by thermal desorption of this product. Find the greatest steady etch rate. Then find the vapour pressure needed at 300 K for a given target of 10 nm/s.

Predict first: if one molecule carried two silicon atoms instead of one, at equal p_vap, M, α and T, would the ceiling double or halve?

Solution. Removing a depth d from an area A releases NAd silicon atoms, which fill NAd/ν molecules. At flux J these leave in the time Nd/(νJ). The etch rate is depth divided by time, R = νJ/N. Inserting J_max gives the ceiling:

R_max = ν α p_vap(T)/(N √(2πMkT)).

At equal p_vap, M, α and T, the ceiling doubles when ν doubles. For SiF₄ and SiCl₄, ν = 1.

What happens if the surface reaction tries to run faster? Product forms faster than it can leave, so the layer thickens and the rate of removal stays at or below R_max.

Solving for the pressure gives the requirement

p_need = R N √(2πMkT)/(ν α).

For a model silicon crystal, assume N = 5 × 10²² cm⁻³, and for both products assume α = 0.5. The target then requires a departing flux of 5.00 × 10¹⁶ molecules per cm² and second. At 300 K the necessary vapour pressure is 0.0671 Pa for molecules with the mass of SiF₄ and 0.0857 Pa for those with the mass of SiCl₄. The heavier molecule needs the higher pressure, because at equal pressure its flux is smaller.

Problem 4. What does heating do?

Let the vapour pressure follow p_vap = p₀ exp(−ΔH/(kT)), with p₀, ΔH > 0 and α independent of temperature. Does heating raise the ceiling at every temperature?

Predict first: T appears in two places. Which way does each one push?

Solution. The exponential rises with T, while the factor 1/√T falls. To see which wins, take the logarithm:

ln R_max = constant − ½ ln T − ΔH/(kT).

Differentiate with respect to ln T:

d ln R_max/d ln T = ΔH/(kT) − ½.

Heating raises the ceiling as long as kT < 2ΔH. At kT = 2ΔH the ceiling has its maximum, and beyond that the formula falls.

The same derivative tells us the slope of an Arrhenius plot. Plotting ln R_max against 1/(kT) gives the local activation energy

E_a = ΔH − kT/2.

It lies below ΔH by kT/2, which is 12.9 meV at 300 K.

Problem 5. The minimum wafer temperature

Under the premises of Problem 4, find the lowest temperature at which the ceiling reaches a target R.

Predict first: setting R_max = R gives one equation. How many temperatures can satisfy it, given the maximum found above?

Solution. Set R_max = R and take logarithms:

ΔH/(kT) = ln[ν α p₀/(R N √(2πMkT))].

The unknown T stands on both sides. Collect it in the pure number x = ΔH/(kT). Since kT = ΔH/x, the ceiling becomes

R_max = C √x exp(−x), with C = ν α p₀/(N √(2πMΔH)).

The function √x exp(−x) rises from zero up to x = ½ and then falls back towards zero. Its maximum is 1/√(2e), where e is the base of natural logarithms. This settles the count:

• If R > C/√(2e), no temperature suffices.
• If R = C/√(2e), one temperature does.
• If R < C/√(2e), there are two solutions, one on each side of x = ½.

Large x means low T. The minimum temperature therefore belongs to the larger solution, which we call X:

T_min = ΔH/(kX), with X > ½.

How sensitive is it to the target? Problem 4 gives d ln R_max/d ln T = X − ½ at this point. Inverting,

d ln T_min/d ln R = 1/(X − ½).

The larger X is, the less the minimum temperature responds to a relative change of the target.

Problem 6. Solving for the temperature by hand

Find a scheme that leads to X, and apply it to two model layers. Layer F consists of molecules with the mass of SiF₄, and layer Cl of molecules with the mass of SiCl₄. Assume p₀ = 10¹⁰ Pa for both, with assumed ΔH = 0.25 eV for layer F and ΔH = 0.30 eV for layer Cl. Keep the target, N, ν and α of Problem 3.

Predict first: the equation for x contains both x and ln x. Which of the two would you isolate, and which would you feed with an old guess?

Solution. Isolate x and put the old guess into the slowly varying logarithm. With L = ln(C/R), the equation R = C √x exp(−x) becomes

x = L + ½ ln x.

Start from x₀ = L and repeat

x_(j+1) = L + ½ ln x_j.

Does this approach the correct solution? Suppose L > 1. Then C/R > e, which exceeds √(2e), so two solutions exist. The function x − ½ ln x increases for x > ½ and equals 1 at x = 1. Since it must reach L > 1, the larger solution obeys X > 1. Then ½ ln X is positive, and X = L + ½ ln X lies above the starting value L.

The first step goes upwards, because ½ ln L > 0. The right-hand side increases with x, so the later steps also go upwards, and none can pass X. The sequence converges, and its limit must solve the equation. X is the solution above ½, so the limit is X.

We can also bound the error. The slope of the right-hand side is 1/(2x), which is at most q = 1/(2L) from L upwards. Each step therefore multiplies the remaining error by no more than q. For layer F, q = 0.0203.

The steps for layer F are:

x₀ = 24.59341
x₁ = 26.19465
x₂ = 26.22619
x₃ = 26.22679

How far is x₃ from X? From X − x₃ ≤ q (X − x₂) follows

X − x₃ ≤ q (x₃ − x₂)/(1 − q),

which here is 1.2 × 10⁻⁵. The minimum temperature of layer F is T_min = ΔH/(kx₃) = 111 K.

The same three steps for layer Cl, starting from L = 24.25726, give x₃ = 25.88406 and T_min = 134 K.

Now use the sensitivity from Problem 5. For layer F, 1/(X − ½) = 0.0389. A small relative increase of the target thus raises T_min by this fraction of that relative increase.

Problem 7. SiF₄ and SiCl₄ leaving silicon at room temperature

The wafer is held at 300 K. Assume that each model layer can exist as a condensed layer at this temperature and still follows its vapour-pressure law. Does volatility limit the target rate of 10 nm/s? What are the two ceilings, and how large could ΔH become before the target was lost?

Predict first: you already have both minimum temperatures. Can you answer the first question without computing a ceiling?

Solution. Yes. Both minimum temperatures lie below 300 K, and at 300 K both layers satisfy kT < 2ΔH. The ceiling therefore rises all the way from T_min to room temperature. In this model, volatility does not limit the target rate for either product.

The ceilings follow from Problem 3 with the vapour-pressure law inserted:

R_max = ν α p₀ exp(−ΔH/(kT))/(N √(2πMkT)).

Layer F: p_vap = 6.31 × 10⁵ Pa and R_max = 94.1 mm/s.
Layer Cl: p_vap = 9.12 × 10⁴ Pa and R_max = 10.6 mm/s.

These are properties of the assumed layers. The target uses a fraction 1.1 × 10⁻⁷ of the ceiling for layer F and 9.4 × 10⁻⁷ for layer Cl. What does such a small fraction mean for the surface? A layer covering the wafer would lose molecules faster than the reaction supplies them. It would shrink until it no longer covered the silicon, and the supply of new product would then set the rate.

Why is the ceiling of layer F higher? Divide the two ceilings:

R_max(F)/R_max(Cl) = √(M_Cl/M_F) exp[(ΔH_Cl − ΔH_F)/(kT)].

The mass factor is 1.28 and the energy factor is 6.92. Their product is 8.84. The assumed difference in ΔH contributes more than the difference in mass.

One question remains: how strongly could the molecules be bound before room temperature became the minimum temperature? Pause and look at the equation of Problem 5. Which quantity is unknown now?

The temperature is fixed and ΔH is unknown, so the equation needs no iteration:

ΔH* = kT ln[ν α p₀/(R N √(2πMkT))].

With the same p₀ and α, this gives ΔH* = 0.665 eV for the mass of SiF₄ and 0.659 eV for the mass of SiCl₄. The two limits differ by (kT/2) ln(M_Cl/M_F) = 6.33 meV. A product with ΔH above its limit cannot sustain the target at 300 K by thermal desorption. The assumed values of both layers lie below their limits, in agreement with minimum temperatures below room temperature.